# Hund's paradox and the tunnelling time of a torsional double well

## Problem

A molecule X₂Y₂ with the chain Y–X–X–Y is chiral when its dihedral angle $\phi$ is neither $0$ (cis) nor $\pi$ (trans). Its mirror forms have dihedral angles $\phi$ and $-\phi$. Treat the torsion as the only internal motion, with

$$H=-B\frac{d^2}{d\phi^2}+V(\phi),\qquad B=\frac{\hbar^2}{2I},\qquad V(-\phi)=V(\phi).$$

The molecule is isolated, has total angular momentum $J=0$, and feels parity-conserving forces except in part (e).

(a) Show that its nondegenerate energy eigenstates have definite parity. How can a molecule then be left- or right-handed, and for how long?

(b) Find the tunnelling time for $V=V_0\cos^2\phi$ when the barrier is high.

(c) How does this time depend on barrier and mass? What barrier makes it one year?

(d) Estimate the time for H₂O₂, D₂O₂, H₂S₂ and D₂S₂.

(e) What happens if the mirror forms differ slightly in energy?

## Solution

### (a) Parity and handedness

The inversion $E^*$ reflects all particles through the centre of mass. It keeps distances and bond angles and reverses the sign of the dihedral angle. At $J=0$ the wavefunction depends on the shape alone, so it has period $2\pi$ in $\phi$. We take an electronic ground state that adds no sign of its own under inversion. Then $(E^*\psi)(\phi)=\psi(-\phi)$.

The second derivative and $V$ are both unchanged by $\phi\to-\phi$, so $[H,E^*]=0$. If $H\psi=E\psi$, then $H(E^*\psi)=E(E^*\psi)$. For a nondegenerate level this requires $E^*\psi=\lambda\psi$. Applying $E^*$ twice restores $\psi$, so $\lambda^2=1$ and the parity is $+1$ or $-1$.

An observable $O$ that measures handedness by taking opposite values on the two mirror forms, such as $\sin\phi$, obeys $E^*OE^*=-O$. Its mean in a state of definite parity equals minus itself, hence vanishes. This is the paradox: a stationary state of this kind shows no handedness.

Let $\psi_+$ and $\psi_-$ be the lowest even and odd states, real and normalized, with energies $E_+$ and $E_-=E_++\Delta$. Choose both positive on $0<\phi<\pi$. The combinations

$$|R\rangle=\frac{\psi_++\psi_-}{\sqrt2},\qquad |L\rangle=\frac{\psi_+-\psi_-}{\sqrt2}$$

are exchanged by $E^*$. The probability of finding $|R\rangle$ in $0<\phi<\pi$ is

$$\frac12\int_0^\pi(\psi_++\psi_-)^2d\phi=\frac12+\int_0^\pi\psi_+\psi_-\,d\phi,$$

because each squared function has half its norm there. High barriers make $\psi_+$ and $\psi_-$ nearly equal in this interval. The last integral then approaches $1/2$, and $|R\rangle$ lies almost wholly on one side.

Permutation symmetry allows this superposition. Exchanging the two identical halves reads the chain backwards, which leaves its dihedral angle unchanged. Both $\psi_+$ and $\psi_-$ are therefore symmetric under this exchange and can occur with the same nuclear-spin state.

A molecule prepared in $|L\rangle$ evolves into

$$|\Psi(t)\rangle=\frac{e^{-iE_+t/\hbar}}{\sqrt2}\left(\psi_+-e^{-i\Delta t/\hbar}\psi_-\right).$$

Its overlap with $|R\rangle$ is $\tfrac12e^{-iE_+t/\hbar}(1-e^{-i\Delta t/\hbar})$, so

$$P_{L\to R}(t)=\frac14\left|1-e^{-i\Delta t/\hbar}\right|^2=\sin^2\frac{\Delta t}{2\hbar}.$$

This first reaches one when $\Delta t/2\hbar=\pi/2$, that is, at

$$\boxed{t_{\rm tun}=\frac{\pi\hbar}{\Delta}=\frac{h}{2\Delta}.}$$

A handed molecule is thus not in an energy eigenstate, but a small $\Delta$ can make its change very slow. With $\Delta$ in cm⁻¹, $t_{\rm tun}=1/(2c\Delta)=1.668\times10^{-11}\,\text{s}/\Delta$.

### (b) The splitting

**An identity for the splitting.** The two states satisfy

$$-B\psi_+''+V\psi_+=E_+\psi_+,\qquad -B\psi_-''+V\psi_-=E_-\psi_-.$$

Multiply the second equation by $\psi_+$, the first by $\psi_-$, and subtract. The potential cancels:

$$-B(\psi_+\psi_-''-\psi_-\psi_+'')=\Delta\,\psi_+\psi_-.$$

The bracket is the derivative of $\psi_+\psi_-'-\psi_-\psi_+'$. Integrate from $0$ to $\pi$. At both ends $\psi_-=0$ and $\psi_+'=0$, by parity and periodicity. Therefore

$$\Delta\int_0^\pi\psi_+\psi_-\,d\phi=B\left[\psi_+(0)\psi_-'(0)-\psi_+(\pi)\psi_-'(\pi)\right].$$

The first term belongs to tunnelling through the cis form, the second to tunnelling through the trans form. Since $\psi_-$ rises from zero at $0$ and falls to zero at $\pi$, both terms are positive and $E_->E_+$.

**One path.** For high barriers let $\chi$ be the normalized ground state of one well, continued as a decaying function to the barrier top. Near the cis barrier,

$$\psi_\pm(\phi)=\frac{\chi(\phi)\pm\chi(-\phi)}{\sqrt2},$$

so $\psi_+(0)=\sqrt2\,\chi(0)$ and $\psi_-'(0)=\sqrt2\,\chi'(0)$. With the overlap integral equal to $1/2$, the cis part is $\Delta_{\rm path}=4B\chi(0)\chi'(0)$. Reflection about $\pi$ gives the same form for trans, with $|\chi'|$ in place of $\chi'$.

Let $y$ be the distance from the minimum towards the barrier top, which lies at $y=a$. Define

$$\kappa(y)=\sqrt{\frac{V-V_{\min}}{B}},\qquad \kappa\simeq\gamma y\quad(y\to0).$$

Close to the minimum the equation is harmonic, $-\chi''+\gamma^2y^2\chi=(E/B)\chi$, with energy measured from $V_{\min}$. Its ground state is $(\gamma/\pi)^{1/4}e^{-\gamma y^2/2}$, with $E=B\gamma=\hbar\omega/2$. Hence $\hbar\omega=2B\gamma$.

To continue this function, write $\chi=F(y)\exp(-\int_0^y\kappa\,dy')$. Two differentiations give

$$\chi''=\left(F''-2\kappa F'-\kappa'F+\kappa^2F\right)e^{-\int\kappa},$$

and the Schrödinger equation requires $\chi''=(\kappa^2-\gamma)\chi$. The terms in $\kappa^2$ cancel. For large $\gamma$ the slowly varying $F''$ is smaller than the remaining terms by a factor of order $1/\gamma$. Dropping it leaves

$$\frac{F'}{F}=\frac{\gamma-\kappa'}{2\kappa}.$$

At the minimum $\kappa'=\gamma$, so the right side stays finite there, and $F(0)=(\gamma/\pi)^{1/4}$ joins the solution to the Gaussian. Integrating to the barrier top,

$$F(a)^2=\sqrt{\frac\gamma\pi}\exp\left[\int_0^a\frac{\gamma-\kappa'}{\kappa}dy\right].$$

Add and subtract $1/y$ in the integrand:

$$\int_0^a\left(\frac\gamma\kappa-\frac1y\right)dy+\left[\ln\frac y\kappa\right]_0^a=A+\ln\frac{a\gamma}{\kappa(a)},$$

where $A$ is the first integral and $y/\kappa\to1/\gamma$ at the lower end. With $S=2\int_0^a\kappa\,dy$,

$$\chi(a)^2=\sqrt{\frac\gamma\pi}\,\frac{a\gamma}{\kappa(a)}\,e^{A-S}.$$

To leading order $|\chi'(a)|=\kappa(a)\chi(a)$. The factor $\kappa(a)$ then cancels:

$$\Delta_{\rm path}=4B\kappa(a)\chi(a)^2=4B\gamma\,a\sqrt{\frac\gamma\pi}\,e^{A-S}=2\hbar\omega\sqrt{\frac\gamma\pi}\,a\,e^{A-S}.$$

**The equal-barrier model.** For $V=V_0\cos^2\phi$ the minima are at $\pm\pi/2$, so $V=V_0\sin^2y$. With $g=\sqrt{V_0/B}$ we have $\kappa=g\sin y$, $\gamma=g$, $a=\pi/2$ and

$$S=2g\int_0^{\pi/2}\sin y\,dy=2g,$$

$$A=\int_0^{\pi/2}\left(\frac1{\sin y}-\frac1y\right)dy=\left[\ln\frac{\tan(y/2)}{y}\right]_0^{\pi/2}=\ln\frac2\pi-\ln\frac12=\ln\frac4\pi.$$

Thus $a\,e^A=2$, and one path contributes $8Bg^{3/2}e^{-2g}/\sqrt\pi$. The cis and trans paths are equal and add at $J=0$:

$$\boxed{\Delta\simeq\frac{16}{\sqrt\pi}\,B\,g^{3/2}e^{-2g},\qquad t_{\rm tun}\simeq\frac{\sqrt\pi\,h}{32\,B\,g^{3/2}}\,e^{2g}\qquad(g\gg1).}$$

Numerical diagonalization gives splittings that are 0.955, 0.978 and 0.989 times this formula at $g=10$, 20 and 40. The relative error halves when $g$ doubles, as expected for a correction of order $1/g$. The formula fails for low barriers: at $V_0=0$ the lowest even and odd levels are $0$ and $B$, so $\Delta=B$, whereas the formula gives zero.

The time law was also checked with a Gaussian packet placed in the left well at $g=6$. The probability on the right was 0.499 at half the tunnelling time, 0.999 at the full time and below 0.001 at twice that time.

### (c) Barrier and mass

Suppose each end has mass $m$ at distance $\rho$ from a heavy X–X axis. Zero angular momentum about this axis makes the ends turn oppositely, each at the rate $\dot\phi/2$. The kinetic energy is $2\times\tfrac12m\rho^2(\dot\phi/2)^2=\tfrac12(m\rho^2/2)\dot\phi^2$, so $I=m\rho^2/2$.

Since $g=\sqrt{2IV_0}/\hbar$, the exponent grows as the square root of mass times barrier. From $t_{\rm tun}\propto Ig^{-3/2}e^{2g}$,

$$\frac{\partial\ln t_{\rm tun}}{\partial\ln V_0}=g-\frac34,\qquad \frac{\partial\ln t_{\rm tun}}{\partial\ln I}=g+\frac14.$$

At $g=25$, a one per cent change in either quantity changes the time by about a quarter.

The table gives $t_{\rm tun}$ in seconds from numerical splittings, for round model parameters with $\rho=1$ Å. Barriers are in cm⁻¹. The rows assume X atoms much heavier than the ends, which fails for 10 and 30 u. With X atoms of 32 u, an X–X distance of 2 Å and a bond angle of 100°, the inertia formula of part (d) at $\phi=90°$ gives 0.75 and 0.52 times $m\rho^2/2$ for these masses, which at 2000 cm⁻¹ shortens the time by factors of about $10^3$ and $10^{10}$.

| $m$ (u) | 500 | 1000 | 2000 | 4000 |
|---:|---:|---:|---:|---:|
| 1 | $1.8\times10^{-11}$ | $2.5\times10^{-10}$ | $1.3\times10^{-8}$ | $4.6\times10^{-6}$ |
| 2 | $5.1\times10^{-10}$ | $2.7\times10^{-8}$ | $9.2\times10^{-6}$ | $4.5\times10^{-2}$ |
| 10 | $5.1\times10^{-4}$ | $7.2$ | $6.6\times10^{6}$ | $2.3\times10^{15}$ |
| 30 | $3.6\times10^{4}$ | $8.3\times10^{11}$ | $2.7\times10^{22}$ | $2.4\times10^{37}$ |

As a worked entry, take $m=10$ u and $V_0=2000$ cm⁻¹. Here $B=3.372$ cm⁻¹ and $g=\sqrt{2000/3.372}=24.35$. The formula gives

$$\Delta\simeq\frac{16(3.372)(24.35)^{3/2}}{\sqrt\pi}e^{-48.71}\simeq2.56\times10^{-18}\ \text{cm}^{-1},$$

and $t_{\rm tun}\simeq1.668\times10^{-11}/(2.56\times10^{-18})\simeq6.5\times10^6$ s, about two per cent below the numerical result.

Setting $t_{\rm tun}$ to one year in the formula and solving for $V_0$ gives:

| $m$ (u) | $V_0$ (cm⁻¹) | $g$ |
|---:|---:|---:|
| 1 | 23 400 | 26.4 |
| 2 | 11 400 | 26.0 |
| 10 | 2140 | 25.2 |
| 30 | 680 | 24.6 |

The required $g$ hardly changes, because $B$ enters $2g$ through a logarithm. For this potential the criterion is therefore $g\approx25$, or $V_0\approx625B$: the barrier needed falls roughly as $1/m$. The number depends on the shape of the potential. Scaling the potentials of part (d) to a one-year time at $B=3.37$ cm⁻¹, with $g$ taken from the trans barrier, gives $g\approx24$ for the H₂S₂ shape but $g\approx34$ (a barrier of about $1170B$) for the H₂O₂ shape, whose minimum lies closer to trans.

### (d) From H₂O₂ to D₂S₂

The torsional potentials were computed with restricted Hartree–Fock theory in the 6-31G** basis, relaxing the bond lengths and bond angles at each dihedral angle. Five cosine terms, $V=\sum_{k=0}^4c_k\cos k\phi$, represent each potential.

| | minimum | trans barrier | cis barrier |
|---|---:|---:|---:|
| H₂O₂ | 116° | 325 cm⁻¹ | 3010 cm⁻¹ |
| H₂S₂ | 89° | 2070 cm⁻¹ | 2910 cm⁻¹ |

At 112.5°, an angle outside the fit, the series differs from a direct calculation, made at bond lengths and angles interpolated from the five relaxed shapes, by 1 cm⁻¹ for H₂O₂ and 11 cm⁻¹ for H₂S₂. The latter is about 0.5% of the trans barrier.

The inertia must include recoil of the X atoms. Let $\mathbf d_i=\partial\mathbf x_i/\partial\phi$ in the centre-of-mass frame, $\mathbf L=\sum_im_i\mathbf x_i\times\mathbf d_i$, and $\Theta$ be the inertia tensor. If the frame also turns at angular velocity $\boldsymbol\Omega$, zero total angular momentum requires $\mathbf L\dot\phi+\Theta\boldsymbol\Omega=0$. The kinetic energy is

$$\frac{\dot\phi^2}2\sum_im_i\mathbf d_i^2+\dot\phi\,\boldsymbol\Omega\cdot\mathbf L+\frac12\boldsymbol\Omega\cdot\Theta\boldsymbol\Omega.$$

Inserting $\boldsymbol\Omega=-\Theta^{-1}\mathbf L\dot\phi$ turns the last two terms into $-\tfrac12\dot\phi^2\,\mathbf L\cdot\Theta^{-1}\mathbf L$, so

$$I=\sum_im_i\mathbf d_i^2-\mathbf L\cdot\Theta^{-1}\mathbf L.$$

We evaluate this at the minimum with bond lengths and bond angles held fixed, and keep $B$ constant. Diagonalizing the torsional Hamiltonian then gives the table below. Its last column is the factor by which $t_{\rm tun}$ grows when the whole potential is raised by 10%.

| | $B$ (cm⁻¹) | $\Delta$ (cm⁻¹) | $t_{\rm tun}$ (s) | factor |
|---|---:|---:|---:|---:|
| H₂O₂ | 42.0 | 23 | $7.4\times10^{-13}$ | 1.1 |
| D₂O₂ | 22.4 | 4.7 | $3.6\times10^{-12}$ | 1.2 |
| H₂S₂ | 20.2 | $3.2\times10^{-6}$ | $5.2\times10^{-6}$ | 2.6 |
| D₂S₂ | 10.5 | $7.5\times10^{-10}$ | $2.2\times10^{-2}$ | 3.9 |

For H₂S₂ the last step is $1.668\times10^{-11}/(3.189\times10^{-6})=5.23\times10^{-6}$ s. From H₂O₂ to D₂S₂ the time grows by a factor of about $3\times10^{10}$ in this model.

D₂O₂ and H₂S₂ have similar $B$, so the difference between them comes mainly from the potential. Between H₂S₂ and D₂S₂ the potential is the same, and the change of mass lengthens the time by a factor of about 4000.

In H₂O₂ the lowest level lies 166 cm⁻¹ above the minimum, about halfway up the trans barrier. The high-barrier assumption is then poor: the sum of the two semiclassical path formulas exceeds the numerical splitting by nearly 40%. For H₂S₂ and D₂S₂ the excess is 6% and 4%.

The flux identity assigns 95% of the H₂S₂ splitting to the trans path and 5% to the cis path. If one instead puts the trans barrier into the equal-barrier formula, $g=\sqrt{2065/20.19}=10.1$ and $t_{\rm tun}\simeq1.7\times10^{-6}$ s. This is three times too short. The formula counts a second path as easy as the first, and its well and barrier shapes differ from the computed ones.

These times are estimates for the stated model. Electron correlation, the variation of $B$ with $\phi$, and the zero-point energy of the other vibrations are left out. The basis is small and its convergence has not been established, so the digits shown for barriers and splittings describe this level of theory, not the molecules. The last column shows why such omissions matter more for the slower molecules: an error in the barrier enters the exponent.

### (e) A small energy difference between mirror forms

Let $|L\rangle$ lie higher than $|R\rangle$ by $\varepsilon$ before tunnelling is included. The weak interaction supplies such a parity-odd term. Apart from a common energy, the Hamiltonian in the basis $(|L\rangle,|R\rangle)$ is

$$H_2=\frac12\begin{pmatrix}\varepsilon&-\Delta\\-\Delta&-\varepsilon\end{pmatrix},\qquad H_2^2=\frac{W^2}{4}\mathbf 1,\qquad W=\sqrt{\Delta^2+\varepsilon^2}.$$

Its levels are $\pm W/2$. In this basis $E^*$ exchanges the two states, so it is the matrix $\sigma_x$. The part of $H_2$ containing $\Delta$ is $-\tfrac12\Delta\sigma_x$, and therefore $\langle E^*\rangle=-2\,\partial E/\partial\Delta$. For the ground level $E=-W/2$,

$$\langle E^*\rangle=\frac{\Delta}{\sqrt{\Delta^2+\varepsilon^2}}.$$

Because $H_2^2$ is proportional to the unit matrix, the exponential series gives

$$e^{-iH_2t/\hbar}=\cos\frac{Wt}{2\hbar}-\frac{2i}{W}H_2\sin\frac{Wt}{2\hbar},$$

$$P_{L\to R}(t)=\frac{\Delta^2}{\Delta^2+\varepsilon^2}\sin^2\frac{Wt}{2\hbar}.$$

For $\varepsilon\ll\Delta$ the results of part (a) return. At $\varepsilon=\Delta$ the ground-state parity is 0.71 and at most half the probability crosses. At $\varepsilon=3\Delta$ these values are 0.32 and 0.10. For $\varepsilon\gg\Delta$ the eigenstates are themselves nearly handed, and a molecule prepared in one form stays there.

The statement that eigenstates have definite parity is therefore a good approximation only while $\varepsilon\ll\Delta$. A tunnelling time of one year corresponds to $\Delta\approx5\times10^{-19}$ cm⁻¹. An energy difference of that size already spoils the parity of the eigenstates, so for heavy end groups $h/(2\Delta)$ need not describe an actual conversion. Collisions and other influences of the surroundings are outside this isolated-molecule estimate.

The numerical check supplies the splittings, the potentials and the tests of the formulas used here.

## Computed results

```
MODEL V0*cos^2(phi): exact / closed-form splitting
  g =  5: ratio 0.9067
  g = 10: ratio 0.9550
  g = 20: ratio 0.9778
  g = 40: ratio 0.9890
PACKET started in left well, g = 6: probability on right
  time / (h/2Delta) = 0.0: 0.0000
  time / (h/2Delta) = 0.5: 0.4994
  time / (h/2Delta) = 1.0: 0.9989
  time / (h/2Delta) = 2.0: 0.0002
BIAS epsilon between mirror forms, g = 6
  eps/Delta = 0: parity 1.000, max transfer 0.999
  eps/Delta = 1: parity 0.707, max transfer 0.499
  eps/Delta = 3: parity 0.316, max transfer 0.100
MAP, arm 1 A: t = h/(2 Delta) in s
  barriers (cm^-1): 500, 1000, 2000, 4000
  end mass  1 u: 1.83e-11, 2.53e-10, 1.33e-08, 4.59e-06
  end mass  2 u: 5.07e-10, 2.67e-08, 9.19e-06, 4.48e-02
  end mass 10 u: 5.06e-04, 7.16e+00, 6.64e+06, 2.27e+15
  end mass 30 u: 3.63e+04, 8.32e+11, 2.66e+22, 2.37e+37
BARRIER for t = 1 year (closed form)
  end mass  1 u: B 33.715 cm^-1, V0 23418 cm^-1, g 26.4
  end mass  2 u: B 16.858 cm^-1, V0 11394 cm^-1, g 26.0
  end mass 10 u: B 3.372 cm^-1, V0 2136 cm^-1, g 25.2
  end mass 30 u: B 1.124 cm^-1, V0 680 cm^-1, g 24.6
H2O2 RHF/6-31G**: dihedral 115.6 deg, fit error 0.9 cm^-1
  barriers: trans 325, cis 3011 cm^-1
  R 1.397 A, s 0.945 A, angle 102.2 deg
 H2O2: I 0.4010 u A^2, B 42.04, E0 165.6 cm^-1
  Delta 2.258e+01 cm^-1, t 7.387e-13 s
  trans share 1.0000, semiclassical/exact 1.385
  potential +10%: t times 1.12
 D2O2: I 0.7533 u A^2, B 22.38, E0 131.1 cm^-1
  Delta 4.691e+00 cm^-1, t 3.555e-12 s
  trans share 1.0000, semiclassical/exact 1.232
  potential +10%: t times 1.21
H2S2 RHF/6-31G**: dihedral 89.4 deg, fit error -10.7 cm^-1
  barriers: trans 2065, cis 2907 cm^-1
  R 2.065 A, s 1.328 A, angle 99.0 deg
 H2S2: I 0.8348 u A^2, B 20.19, E0 222.6 cm^-1
  Delta 3.189e-06 cm^-1, t 5.230e-06 s
  trans share 0.9466, semiclassical/exact 1.058
  potential +10%: t times 2.60
 D2S2: I 1.6113 u A^2, B 10.46, E0 161.5 cm^-1
  Delta 7.519e-10 cm^-1, t 2.218e-02 s
  trans share 0.9799, semiclassical/exact 1.041
  potential +10%: t times 3.87
RATIO t(D2S2)/t(H2O2): 3.00e+10
```
